Dear colleague,

Your tungsten disk at 1800 K enters here as a model disk with assumed properties. The premises are one-dimensional conduction, constant properties, an instantaneous pulse absorbed at the front face, and the same constant loss coefficient $h>0$ on both faces.

\section*{Groups}

Let $T(x,t)$ be the excess temperature, $Q$ the absorbed energy per area, $C=\rho c$, and $\alpha=k/C$. The seven quantities $T,Q,C,k,h,L,t$ at the back face $x=L$ carry four independent dimensions (energy, length, time, temperature), which leaves three groups:
\begin{equation}
V=\frac{CL\,T(L,t)}{Q},\qquad \tau=\frac{\alpha t}{L^2},\qquad Y=\frac{hL}{k}.
\end{equation}
A Laplace transform in $\tau$ with variable $s=q^2$ turns the heat equation and its two face conditions into
\begin{equation}
\hat V=\frac{q}{(q^2+Y^2)\sinh q+2qY\cosh q}.
\end{equation}
The poles lie at $q=ib_n$, with $\tan b_n=2b_nY/(b_n^2-Y^2)$ and $b_n>0$. Equivalently, $b_n=(n-1)\pi+2\arctan(Y/b_n)$, which has one root for each $n=1,2,\dots$ The residues give
\begin{equation}
V=\sum_{n\ge1}\frac{2b_n(b_n\cos b_n+Y\sin b_n)}{b_n^2+Y^2+2Y}\,e^{-b_n^2\tau}
=\sum_{n\ge1}(-1)^{n-1}a_n e^{-b_n^2\tau},
\end{equation}
where $a_n=2b_n^2/(b_n^2+Y^2+2Y)$.

\section*{Short and long times at fixed $Y$}

Short times correspond to large $q$, where $\hat V\simeq 2e^{-q}(1/q-2Y/q^2)$. Inverting both terms and expanding the resulting complementary error function gives
\begin{equation}
V\simeq\frac{2}{\sqrt{\pi\tau}}\,e^{-1/(4\tau)}\,(1-4Y\tau),\qquad \tau\to0.
\end{equation}
At long times the first mode leads and the second corrects it:
\begin{equation}
V\simeq a_1e^{-b_1^2\tau}\left[1-\frac{a_2}{a_1}e^{-(b_2^2-b_1^2)\tau}\right].
\end{equation}
The crossover to a single exponential lies at $\tau\sim1/(b_2^2-b_1^2)$.

\section*{Small $Y$}

Expanding $b_1\tan(b_1/2)=Y$ gives
\begin{equation}
b_1^2=2Y-\frac{Y^2}{3}+\dots,\qquad a_1=1-\frac{Y}{3}+\dots
\end{equation}
For $m=n-1\ge1$, $b_n^2\simeq m^2\pi^2+4Y$ and $a_n\simeq2-4Y/(m^2\pi^2)$. At $Y=0$ the response is
\begin{equation}
G(\tau)=1+2\sum_{m\ge1}(-1)^m e^{-m^2\pi^2\tau},
\end{equation}
and $G(\tau_0)=1/2$ at $\tau_0=0.1388$. Parker's uncorrected formula is $\alpha_P=\tau_0L^2/t_{1/2}$, with $t_{1/2}$ the time at which the signal first reaches half its own maximum.

Near the maximum, $V\simeq1-Y/3-2Y\tau-2e^{-\pi^2\tau}$. Setting the derivative to zero gives
\begin{equation}
\tau_m\simeq\frac{1}{\pi^2}\ln\frac{\pi^2}{Y},\qquad
V_m\simeq1-Y\left[\frac13+\frac{2}{\pi^2}\left(1+\ln\frac{\pi^2}{Y}\right)\right].
\end{equation}
The first-order change of $V$ at $\tau_0$ is $Y(S-1/3)$, where
\begin{equation}
S=\frac{4}{\pi^2}\sum_{m\ge1}\frac{(-1)^{m+1}}{m^2}e^{-m^2\pi^2\tau_0};
\end{equation}
the terms proportional to $Y\tau_0$ cancel because $G(\tau_0)=1/2$. Solving $V=V_m/2$ to leading order then yields
\begin{equation}
\frac{\alpha_P}{\alpha}\simeq1+Y\left(A+B\ln\frac1Y\right),\qquad B=\frac{1}{\pi^2\tau_0G'(\tau_0)},
\end{equation}
\begin{equation}
A=\frac{S-1/6+(1+\ln\pi^2)/\pi^2}{\tau_0G'(\tau_0)}.
\end{equation}
Here $A=0.414$ and $B=0.156$. Both are positive, so Parker's formula overestimates $\alpha$. The logarithm comes from the lowered maximum.

\section*{Large $Y$}

To relative order $1/Y$, the denominator of $\hat V$ is $Y^2\sinh(\ell q)$ with $\ell=1+2/Y$. Since $q/\sinh q$ is the transform of $G'$,
\begin{equation}
V\simeq\frac{1}{Y^2\ell^3}\,G'\!\left(\frac{\tau}{\ell^2}\right),\qquad b_1\simeq\frac{\pi}{\ell}.
\end{equation}
The disk acts as if its thickness were $L+2k/h$. If $G'$ peaks at $P=5.92$ and first reaches $P/2$ at $\tau_\infty=0.0493$, then
\begin{equation}
V_m\simeq\frac{P}{Y^2}\left(1-\frac6Y\right),\qquad
\frac{\alpha_P}{\alpha}\simeq\frac{\tau_0}{\tau_\infty}\left(1-\frac4Y\right).
\end{equation}
The limiting overestimate is a factor of 2.81.

\section*{Crossover in $Y$}

The leading decay rates $2Y$ and $\pi^2$ meet at $Y_c=\pi^2/2$, or 4.93. For $Y\ll Y_c$ a plateau separates diffusion, $t_d=L^2/(\pi^2\alpha)$, from loss, $t_\ell=CL/(2h)$; at $Y_c$ these times coincide. The full series there gives $\alpha_P/\alpha=1.92$.

In physical variables, the leading scalings are
\begin{equation}
\begin{array}{lll}
Y\ll Y_c: & t_{1/2}\propto L^2/\alpha, & T_m\propto Q/(CL),\\
Y\gg Y_c: & t_{1/2}\propto L^2/\alpha, & T_m\propto Qk^2/(Ch^2L^3).
\end{array}
\end{equation}

\section*{Numbers for the model disk}

I assume $L=2$ mm, $k=100$ W/(m K), $C=3$ J/(cm$^3$ K), total emissivity $\varepsilon=0.25$ and $Q=1$ J/cm$^2$. The disk faces a black enclosure at its own initial temperature $T_0=1800$ K, and radiation is the loss. To first order in the excess temperature,
\begin{equation}
h=4\varepsilon\sigma T_0^3,
\end{equation}
with $\sigma$ the Stefan--Boltzmann constant. This gives $h=331$ W/(m$^2$ K) and $Y=0.00661$, in the small-$Y$ regime. The crossover thickness $\pi^2k/(2h)$ is 1.49 m.

The times are $t_d=12.2$ ms, $t_{1/2}=16.5$ ms and $t_\ell=9.07$ s. The maximum back-face excess is 1.64 K.

Parker's formula overestimates this disk's diffusivity by 0.79\% from the full series and by 0.79\% from the leading correction. The model input $\alpha=33.3$ mm$^2$/s would be reported as 33.6 mm$^2$/s.